# Thermal Mismatch Stress in a Thin Film Cooled on a Thick Substrate: test program

```python
# Result under test: cooling a thin film on a thick substrate by D adds the
# in-plane stress  sigma = M * (a_f - a_s) * D   (tension positive).
# M = E/(1-nu): biaxial modulus of the film; E: Young's modulus; nu: Poisson ratio
# a_f, a_s: mean linear expansion coefficients of film and substrate
# Also tested: loss of stress through substrate compliance, Stoney curvature,
# drifting expansion coefficients, modulus change, and stored elastic energy.
# SI units inside the program; engineering units in the printed output.
import numpy as np

# Round model inputs, of the order of those for ALD alumina on silicon.
# a_sub is held at silicon's room-temperature value. Silicon's mean over 20-200 C
# is about 3.1e-6 1/K, which with this a_film would give about 44 MPa.
T_growth, T_final = 200.0, 20.0          # Celsius
cooling = T_growth - T_final             # K
M_film, nu = 220e9, 0.24
E_film = M_film * (1 - nu)
a_film, a_sub = 4.2e-6, 2.6e-6           # 1/K
M_sub = 180e9
h_film, h_sub, wafer_radius = 100e-9, 725e-6, 0.100
growth_stress = 400e6
modulus_rise = 0.01                      # fractional softening at growth temperature
a_sub_drift = 0.9e-6                     # substrate coefficient: hot end minus cold end
toughness = 1.0                          # J/m^2, rough interface toughness


def hooke_film(E, poisson, inplane_total, free_strain):
    """Stress and energy density from the 3D stiffness, top surface free."""
    lam = E * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = E / (2 * (1 + poisson))
    C = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
    e_in = inplane_total - free_strain
    e_out = -(C[2, 0] + C[2, 1]) * e_in / C[2, 2]
    strain = np.array([e_in, e_in, e_out])
    stress = C @ strain
    assert abs(stress[2]) < 1e-9 * abs(stress[0])
    assert np.isclose(stress[0], stress[1], rtol=1e-12)
    return stress[0], 0.5 * strain @ stress


def stepwise_strain(drift, steps=20000):
    """Elastic film strain from actual lengths after many small cooling steps."""
    dT = cooling / steps
    T = T_growth - (np.arange(steps) + 0.5) * dT
    a_s = a_sub + drift * (T - T_final) / cooling
    length_sub = np.prod(1 - a_s * dT)
    length_film = np.prod(np.full(steps, 1 - a_film * dT))
    return length_sub / length_film - 1


def plate(thickness_ratio, mismatch, may_bend=True):
    """Minimise the energy of a two-layer plate; lengths in units of h_sub.
    Returns mean film stress and strain gradient along the outward film normal."""
    x, w = np.polynomial.legendre.leggauss(6)
    t = thickness_ratio
    z = np.concatenate([0.5 * x, 0.5 + 0.5 * t * (x + 1)])
    weight = np.concatenate([0.5 * w * M_sub, 0.5 * t * w * M_film])
    free = np.concatenate([np.zeros(6), -mismatch * np.ones(6)])
    columns = [np.ones(12), z] if may_bend else [np.ones(12)]
    A = np.array(columns).T
    root = np.sqrt(weight / M_sub)
    coeff = np.linalg.lstsq(A * root[:, None], free * root, rcond=None)[0]
    local_stress = M_film * (A @ coeff - free)[6:]
    return 0.5 * w @ local_stress, (coeff[1] if may_bend else 0.0)


# Main formula against three-dimensional elasticity
mismatch = (a_film - a_sub) * cooling
thermal = M_film * mismatch
stress_3d, energy_3d = hooke_film(E_film, nu, -a_sub * cooling, -a_film * cooling)
assert np.isclose(stress_3d, thermal, rtol=1e-10)
assert 62.5e6 < stress_3d < 63.5e6
assert np.isclose(energy_3d, thermal**2 / M_film, rtol=1e-10)
# Heating, or exchanging the two expansion coefficients, gives compression
assert hooke_film(E_film, nu, a_sub * cooling, a_film * cooling)[0] < 0
assert hooke_film(E_film, nu, -a_film * cooling, -a_sub * cooling)[0] < 0

# Actual lengths against the small-strain formula, constant and drifting coefficients
strain_steps = stepwise_strain(0.0)
assert np.isclose(strain_steps, mismatch, rtol=1e-3)
finite_strain_error = M_film * (strain_steps - mismatch)
mean_difference = a_film - (a_sub + a_sub_drift / 2)
drift_stress = M_film * mean_difference * cooling
assert np.isclose(M_film * stepwise_strain(a_sub_drift), drift_stress, rtol=1e-3)
drift_change = drift_stress - thermal

# Substrate compliance and curvature from energy minimisation
for t in (1e-2, 1e-3, h_film / h_sub):
    r = M_film * t / M_sub
    flat_stress, _ = plate(t, mismatch, may_bend=False)
    assert np.isclose(flat_stress, thermal / (1 + r), rtol=1e-9)
    bent_stress, gradient = plate(t, mismatch)
    loss = 1 - bent_stress / thermal
    assert abs(loss / (4 * r) - 1) < 10 * t      # next order is a few times t
    stoney_scaled = 6 * thermal * t / M_sub
    # Negative gradient: film side is shorter, so the plate is concave towards it
    assert gradient < 0
    assert abs(-gradient / stoney_scaled - 1) < 10 * t
ratio_r = M_film * h_film / (M_sub * h_sub)
compliance_loss = thermal - bent_stress
curvature = 6 * thermal * h_film / (M_sub * h_sub**2)
bow = curvature * wafer_radius**2 / 2
R = 1 / curvature
assert np.isclose(R - np.sqrt(R**2 - wafer_radius**2), bow, rtol=1e-5)

# Growth stress carried through a change of modulus
M_hot = M_film * (1 - modulus_rise)
growth_strain = growth_stress / M_hot
total_3d, total_energy = hooke_film(
    E_film, nu, growth_strain - a_sub * cooling, -a_film * cooling)
modulus_change = growth_stress * (M_film / M_hot - 1)
assert np.isclose(total_3d, growth_stress + thermal + modulus_change, rtol=1e-10)
stored = h_film * total_energy
assert np.isclose(stored, h_film * total_3d**2 / M_film, rtol=1e-10)
assert stored < toughness

# The drift of the expansion coefficient is the largest neglected effect sized here
assert abs(drift_change) > max(modulus_change, compliance_loss, abs(finite_strain_error))

young_only = E_film * mismatch
per_tenth = M_film * 0.1e-6 * cooling
print("INPUTS (round; material values rough)")
print(f"growth temperature: {T_growth:.0f} C")
print(f"final temperature: {T_final:.0f} C")
print(f"cooling: {cooling:.0f} K")
print(f"film biaxial modulus: {M_film/1e9:.0f} GPa")
print(f"film Poisson ratio: {nu:.2f}")
print(f"film Young's modulus: {E_film/1e9:.1f} GPa")
print(f"film expansion coefficient: {a_film*1e6:.1f} ppm/K")
print(f"substrate expansion coefficient: {a_sub*1e6:.1f} ppm/K")
print(f"expansion difference: {(a_film-a_sub)*1e6:.1f} ppm/K")
print(f"substrate biaxial modulus: {M_sub/1e9:.0f} GPa")
print(f"film thickness: {h_film*1e9:.0f} nm")
print(f"substrate thickness: {h_sub*1e6:.0f} um")
print(f"wafer radius: {wafer_radius*1e3:.0f} mm")
print(f"assumed growth stress: {growth_stress/1e6:.0f} MPa")
print("MAIN RESULT")
print(f"free shrinkage of film: {a_film*cooling*1e6:.0f} ppm")
print(f"free shrinkage of substrate: {a_sub*cooling*1e6:.0f} ppm")
print(f"elastic mismatch strain: {mismatch*1e6:.0f} ppm")
print(f"thermal stress, formula: {thermal/1e6:.2f} MPa")
print(f"thermal stress, 3D elasticity: {stress_3d/1e6:.2f} MPa")
print(f"wrong value using Young's modulus: {young_only/1e6:.1f} MPa")
print(f"stress per 0.1 ppm/K of difference: {per_tenth/1e6:.2f} MPa")
print(f"thermal / growth stress: {100*thermal/growth_stress:.0f} percent")
print("WAFER BENDING FROM THERMAL STRESS")
print(f"curvature: {curvature:.2e} 1/m")
print(f"radius of curvature: {R/1e3:.2f} km")
print(f"bow, centre to edge: {bow*1e6:.2f} um")
print("NEGLECTED EFFECTS")
print(f"substrate coefficient drift, hot minus cold: {a_sub_drift*1e6:.1f} ppm/K")
print(f"mean expansion difference with drift: {mean_difference*1e6:.2f} ppm/K")
print(f"thermal stress with drift: {drift_stress/1e6:.1f} MPa")
print(f"change due to drift: {drift_change/1e6:.1f} MPa")
print(f"assumed modulus deficit when hot: {100*modulus_rise:.0f} percent")
print(f"change of growth stress by modulus: {modulus_change/1e6:.2f} MPa")
print(f"stiffness ratio r: {ratio_r:.2e}")
print(f"stress lost to substrate compliance: {compliance_loss/1e6:.3f} MPa")
print(f"finite-strain correction: {finite_strain_error/1e6:.3f} MPa")
print(f"total stress, growth + thermal + modulus: {total_3d/1e6:.1f} MPa")
print(f"stored energy at total stress: {stored:.3f} J/m^2")
print(f"assumed interface toughness: {toughness:.1f} J/m^2")
print("all assertions hold")
```

It prints:

```
INPUTS (round; material values rough)
growth temperature: 200 C
final temperature: 20 C
cooling: 180 K
film biaxial modulus: 220 GPa
film Poisson ratio: 0.24
film Young's modulus: 167.2 GPa
film expansion coefficient: 4.2 ppm/K
substrate expansion coefficient: 2.6 ppm/K
expansion difference: 1.6 ppm/K
substrate biaxial modulus: 180 GPa
film thickness: 100 nm
substrate thickness: 725 um
wafer radius: 100 mm
assumed growth stress: 400 MPa
MAIN RESULT
free shrinkage of film: 756 ppm
free shrinkage of substrate: 468 ppm
elastic mismatch strain: 288 ppm
thermal stress, formula: 63.36 MPa
thermal stress, 3D elasticity: 63.36 MPa
wrong value using Young's modulus: 48.2 MPa
stress per 0.1 ppm/K of difference: 3.96 MPa
thermal / growth stress: 16 percent
WAFER BENDING FROM THERMAL STRESS
curvature: 4.02e-04 1/m
radius of curvature: 2.49 km
bow, centre to edge: 2.01 um
NEGLECTED EFFECTS
substrate coefficient drift, hot minus cold: 0.9 ppm/K
mean expansion difference with drift: 1.15 ppm/K
thermal stress with drift: 45.5 MPa
change due to drift: -17.8 MPa
assumed modulus deficit when hot: 1 percent
change of growth stress by modulus: 4.04 MPa
stiffness ratio r: 1.69e-04
stress lost to substrate compliance: 0.043 MPa
finite-strain correction: 0.009 MPa
total stress, growth + thermal + modulus: 467.4 MPa
stored energy at total stress: 0.099 J/m^2
assumed interface toughness: 1.0 J/m^2
all assertions hold
```
